# Why temperature cycling shortens oxide life beyond the mean-temperature estimate: test program

```python
"""Ageing under temperature cycling with an Arrhenius rate.

Result under test: for r(T) = A exp(-Ea/kT), the time average of r exceeds
r at the mean temperature when the whole range lies below Ea/(2k).
Symbols: Ea activation energy (eV), k Boltzmann constant (eV/K),
T0 mean temperature (K), a amplitude of a sinusoidal swing (K),
x = Ea/(k T0), F = <r(T)>/r(T0), Teff = constant temperature with the same
mean rate, beta = Weibull shape, eta = Weibull characteristic life.
Example: 5 nm SiO2 gate oxide, rough typical parameters, daily cycle.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

k = const.k / const.e
Ea, T0, a = 0.7, 358.15, 40.0
beta, eta_years, target_fraction, service_years = 3, 400.0, 1e-4, 15.0
thickness_nm, gate_voltage = 5.0, 2.5


def relative_rate(T, energy=Ea, reference=T0):
    return np.exp(energy / k * (1 / reference - 1 / T))


def phase_mean(function):
    value, _ = quad(function, 0, 2 * np.pi, epsabs=1e-13, epsrel=1e-12,
                    limit=200)
    return value / (2 * np.pi)


def sine_factor(amplitude, energy=Ea, mean=T0):
    return phase_mean(lambda p: relative_rate(
        mean + amplitude * np.sin(p), energy, mean))


def effective_temperature(factor, energy=Ea, mean=T0):
    return 1 / (1 / mean - k * np.log(factor) / energy)


def small_swing_excess(variance, energy=Ea, mean=T0):
    ratio = energy / (k * mean)
    return ratio * (ratio - 2) * variance / (2 * mean**2)


# Curvature: numerical second derivative against the derived expression.
mp.mp.dps = 30


def numerical_curvature(T, energy):
    return float(mp.diff(lambda t: mp.exp(-energy / (k * t)), T, 2))


for energy in (0.7, 0.3, 0.05, -0.1):
    for T in (250.0, 358.15, 450.0):
        y = energy / (k * T)
        derived = np.exp(-y) * y * (y - 2) / T**2
        assert np.isclose(numerical_curvature(T, energy), derived,
                          rtol=1e-8, atol=0)
weak_energy = 0.05
inflection = brentq(lambda T: numerical_curvature(T, weak_energy), 250, 330)
assert abs(inflection - weak_energy / (2 * k)) < 1e-5

# Inequality for irregular histories, and its reversal on the concave side.
rng = np.random.default_rng(4)
for _ in range(50):
    history = rng.uniform(T0 - a, T0 + a, 30)
    centre = history.mean()
    assert relative_rate(history, Ea, centre).mean() > 1
    assert relative_rate(history, weak_energy, centre).mean() < 1
    assert relative_rate(history, -0.1, centre).mean() > 1

F = sine_factor(a)
F_weak = sine_factor(a, weak_energy)
F_negative = sine_factor(a, -0.1)
Teff = effective_temperature(F)
Teff_negative = effective_temperature(F_negative, -0.1)
assert F > 1 and F_weak < 1 and F_negative > 1 and Teff_negative < T0
root = brentq(lambda T: relative_rate(T) - F, T0, T0 + a)
assert abs(root - Teff) < 1e-7

# Small-swing laws: the error must shrink at the predicted order.
x = Ea / (k * T0)
errors = [sine_factor(s) - 1 - small_swing_excess(s**2 / 2) for s in (4, 2)]
assert abs(errors[0] / errors[1] - 16) < 0.5
departures = []
for s in (4.0, 2.0):
    shift = effective_temperature(sine_factor(s)) - T0
    departures.append(shift / ((x - 2) * s**2 / (4 * T0)) - 1)
assert abs(departures[0] / departures[1] - 4) < 0.2
# Unequal dwell times: skewness leaves an error of third order.
errors = []
for d in (0.5, 0.25):
    average = (relative_rate(T0 + 3 * d) + 3 * relative_rate(T0 - d)) / 4
    errors.append(average - 1 - small_swing_excess(3 * d**2))
assert abs(errors[0] / errors[1] - 8) < 0.3

# Defects fill columns of three cells; the first full column is breakdown.
columns, eta_cycles = 1e9, 60.0
cell_rate = columns ** (-1 / 3) / eta_cycles


def cumulative_hazard(amplitude):
    def flow(t, p):
        g = cell_rate * relative_rate(
            T0 + amplitude * np.sin(2 * np.pi * t))
        return [-3 * g * p[0], 3 * g * p[0] - 2 * g * p[1],
                2 * g * p[1] - g * p[2], g * p[2]]
    solution = solve_ivp(flow, (0, 20), [1, 0, 0, 0], method="DOP853",
                         t_eval=[10, 20], rtol=1e-9, atol=1e-16,
                         max_step=0.05)
    assert solution.success
    return -columns * np.log1p(-solution.y[3])


hazard_cycled, hazard_constant = cumulative_hazard(a), cumulative_hazard(0)
weibull = (np.array([10, 20]) * F / eta_cycles) ** 3
# Filled cells saturate slightly (about 0.1 percent here).
assert np.allclose(hazard_cycled, weibull, rtol=5e-3, atol=0)
assert np.allclose(hazard_cycled / hazard_constant, F**3, rtol=5e-3, atol=0)
shape_measured = np.log2(hazard_cycled[1] / hazard_cycled[0])
assert abs(shape_measured - 3) < 0.01

# Hand-sized average: twelve equally spaced phases, seven temperatures.
sines = np.sin(np.radians([-90, -60, -30, 0, 30, 60, 90]))
weights = np.array([1, 2, 2, 2, 2, 2, 1])
table_T = T0 + a * sines
table_rate = relative_rate(table_T)
F_table = np.sum(weights * table_rate) / 12
assert abs(F_table - F) < 1e-4

hot_part, _ = quad(lambda p: relative_rate(T0 + a * np.sin(p)), 0, np.pi)
hot_share = hot_part / (2 * np.pi * F)
mean_of_lives = phase_mean(lambda p: 1 / relative_rate(T0 + a * np.sin(p)))
assert mean_of_lives > 1 > 1 / F
F_square = (relative_rate(T0 + a) + relative_rate(T0 - a)) / 2

life_constant = eta_years * (-np.log1p(-target_fraction)) ** (1 / beta)
life_cycled = life_constant / F
failed_constant = -np.expm1(-(service_years / eta_years) ** beta)
failed_cycled = -np.expm1(-(service_years * F / eta_years) ** beta)

# Sizes of neglected effects; their input values are rough.
drift = 0.1 / (2 * a)


def drifting_log_rate(T):
    return ((Ea - drift * T0) / k * (1 / T0 - 1 / T)
            + drift / k * np.log(T / T0))


direct, _ = quad(lambda T: (Ea + drift * (T - T0)) / (k * T**2), T0, T0 + a)
assert np.isclose(direct, drifting_log_rate(T0 + a), rtol=1e-9)
F_drift = phase_mean(lambda p: np.exp(drifting_log_rate(T0 + a * np.sin(p))))

field = gate_voltage / thickness_nm * 10              # MV/cm
field_slope = 4.0                                     # d ln(rate)/d field
surface_slope = 1e-3                                  # V/K
field_per_K = surface_slope / thickness_nm * 10       # MV/cm per K
energy_shift = field_slope * field_per_K * k * T0**2
supply_factor = np.exp(field_slope * 0.05 * field)
self_heating = 10.0
heating_factor = relative_rate(T0 + self_heating)
F_heated = sine_factor(a, mean=T0 + self_heating)
lag_seconds = 600.0
lag_loss = a * (1 - 1 / np.hypot(1, 2 * np.pi * lag_seconds / const.day))
phases = np.linspace(0, 2 * np.pi, 4001)
damage = cumulative_trapezoid(relative_rate(T0 + a * np.sin(phases)),
                              phases, initial=0) / (2 * np.pi * F)
last_cycle_hours = 24 * np.ptp(damage - phases / (2 * np.pi))
stress = 70e9 / (1 - 0.17) * 2.1e-6 * a               # Pa, film on silicon
stress_exponent = stress * 0.045e-27 / (const.k * T0)

barrier, tunnel_mass = 3.1, 0.42
field_SI = field * 1e8
wkb, _ = quad(lambda z: 2 * np.sqrt(
    2 * tunnel_mass * const.m_e * const.e * (barrier - field_SI * z))
    / const.hbar, 0, thickness_nm * 1e-9)
leakage = (const.e**3 * field_SI**2
           / (8 * np.pi * const.h * barrier * const.e * tunnel_mass)
           * np.exp(-wkb)) * 1e-4                     # A/cm2
leakage_heating = leakage * 0.1 * gate_voltage * 30   # 0.1 cm2, 30 K/W


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Boltzmann constant k", k, "eV/K", ".6e")
show("activation energy Ea", Ea, "eV")
show("mean temperature T0", T0, "K", ".2f")
show("sine amplitude a", a, "K")
show("x = Ea/(k T0)", x, "", ".3f")
show("convex below Ea/(2k)", Ea / (2 * k), "K", ".0f")
print("phase table: T (K), weight/12, rate/rate(T0)")
for T, weight, rate in zip(table_T, weights, table_rate):
    print(f"  {T:.2f}  {weight}  {rate:.4f}")
show("F from the phase table", F_table, "", ".4f")
show("F from quadrature", F, "", ".4f")
show("F small-swing estimate", 1 + small_swing_excess(a**2 / 2), "", ".4f")
for s in (10, 20):
    print(f"a = {s} K: F {sine_factor(s):.4f}, small-swing "
          f"{1 + small_swing_excess(s**2 / 2):.4f}")
show("F square wave, same extremes", F_square, "", ".4f")
show("Teff", Teff, "K", ".2f")
show("Teff - T0", Teff - T0, "K", ".2f")
show("Teff - T0, small-swing estimate", (x - 2) * a**2 / (4 * T0), "K", ".2f")
show("damage share of hotter half", 100 * hot_share, "%", ".1f")
show("wrong mean of lives / life at T0", mean_of_lives, "", ".3f")
show("Weibull shape beta", beta)
show("shape from column model", shape_measured, "", ".4f")
show("hazard ratio from column model",
     hazard_cycled[1] / hazard_constant[1], "", ".2f")
show("F^beta", F**beta, "", ".2f")
show("eta at constant T0", eta_years, "years")
show("eta cycled", eta_years / F, "years", ".1f")
show("100 ppm life at constant T0", life_constant, "years", ".2f")
show("100 ppm life cycled", life_cycled, "years", ".2f")
show("failed at 15 years, constant T0", failed_constant * 1e6, "ppm", ".1f")
show("failed at 15 years, cycled", failed_cycled * 1e6, "ppm", ".0f")
show("Ea = 0.05 eV: Ea/(2k)", inflection, "K", ".1f")
show("Ea = 0.05 eV: F", F_weak, "", ".5f")
show("Ea = -0.1 eV: F", F_negative, "", ".5f")
show("Ea = -0.1 eV: Teff", Teff_negative, "K", ".2f")
show("F if Ea = 0.6 eV", sine_factor(a, 0.6), "", ".3f")
show("F if Ea = 0.8 eV", sine_factor(a, 0.8), "", ".3f")
show("F if local Arrhenius slope drifts 0.65 to 0.75 eV", F_drift, "", ".3f")
show("oxide field", field, "MV/cm")
show("Ea shift bound, flat-band offset ignored", energy_shift, "eV", ".3f")
show("rate factor, supply +5 %", supply_factor, "", ".2f")
show("rate factor at T0, self-heating 10 K", heating_factor, "", ".2f")
show("F with self-heating 10 K", F_heated, "", ".3f")
show("amplitude lost to 10 min thermal lag", lag_loss, "K", ".3f")
show("life shift from unfinished cycle, at most", last_cycle_hours, "h", ".1f")
show("mismatch stress change at extremes", stress / 1e6, "MPa", ".1f")
show("rate change from that stress, about", 100 * stress_exponent, "%", ".1f")
show("tunnelling current density, rough", leakage, "A/cm2", ".1e")
show("heating by tunnelling current", leakage_heating, "K", ".1e")
print("all tests passed")
```

Printed output:

```
Boltzmann constant k: 8.617333e-05 eV/K
activation energy Ea: 0.7 eV
mean temperature T0: 358.15 K
sine amplitude a: 40 K
x = Ea/(k T0): 22.681
convex below Ea/(2k): 4062 K
phase table: T (K), weight/12, rate/rate(T0)
  318.15  1  0.0578
  323.51  2  0.0882
  338.15  2  0.2615
  358.15  2  1.0000
  378.15  2  3.3187
  392.79  2  7.3911
  398.15  1  9.7633
F from the phase table: 2.8283
F from quadrature: 2.8283
F small-swing estimate: 2.4627
a = 10 K: F 1.0928, small-swing 1.0914
a = 20 K: F 1.3876, small-swing 1.3657
F square wave, same extremes: 4.9105
Teff: 375.36 K
Teff - T0: 17.21 K
Teff - T0, small-swing estimate: 23.10 K
damage share of hotter half: 95.5 %
wrong mean of lives / life at T0: 4.219
Weibull shape beta: 3
shape from column model: 2.9990
hazard ratio from column model: 22.60
F^beta: 22.62
eta at constant T0: 400 years
eta cycled: 141.4 years
100 ppm life at constant T0: 18.57 years
100 ppm life cycled: 6.56 years
failed at 15 years, constant T0: 52.7 ppm
failed at 15 years, cycled: 1192 ppm
Ea = 0.05 eV: Ea/(2k): 290.1 K
Ea = 0.05 eV: F: 0.99811
Ea = -0.1 eV: F: 1.05541
Ea = -0.1 eV: Teff: 352.29 K
F if Ea = 0.6 eV: 2.227
F if Ea = 0.8 eV: 3.639
F if local Arrhenius slope drifts 0.65 to 0.75 eV: 2.985
oxide field: 5 MV/cm
Ea shift bound, flat-band offset ignored: 0.088 eV
rate factor, supply +5 %: 2.72
rate factor at T0, self-heating 10 K: 1.85
F with self-heating 10 K: 2.592
amplitude lost to 10 min thermal lag: 0.038 K
life shift from unfinished cycle, at most: 12.2 h
mismatch stress change at extremes: 7.1 MPa
rate change from that stress, about: 6.4 %
tunnelling current density, rough: 1.9e-12 A/cm2
heating by tunnelling current: 1.4e-11 K
all tests passed
```
